# Stress-free and clamped fourth-order anisotropy constants of a cubic ferromagnet, part 2

A cubic crystal is magnetized uniformly, with direction cosines $\alpha_i$ relative to the cube axes. Its first anisotropy constant depends on what the lattice does as the magnetization turns: $K_1^{\rm cl}$ applies if it is held in a cubic shape for every direction, $K_1^{\rm fr}$ if it deforms free of stress. Per volume of the undeformed crystal, the energy is $E=K_1^{\rm cl}S+E_{\rm me}+E_{\rm el}$, where $S=\sum_{i<j}\alpha_i^2\alpha_j^2$, $E_{\rm el}$ is the elastic energy with constants $c_{11}$, $c_{12}$, $c_{44}$, and

$$E_{\rm me}=B_1\sum_i e_{ii}\alpha_i^2+B_2\sum_{i<j}\gamma_{ij}\alpha_i\alpha_j .$$

Here $e_{ii}$ are normal strains and $\gamma_{ij}=2e_{ij}$ engineering shears. With $c'=c_{11}-c_{12}$ and $\kappa=c_{11}+2c_{12}$, the stress-free strains are

$$e_{ii}=\frac{B_1c_{12}}{c'\kappa}-\frac{B_1}{c'}\alpha_i^2,\qquad \gamma_{ij}=-\frac{B_2}{c_{44}}\alpha_i\alpha_j,$$

and the relative change of volume is $t=\sum_ie_{ii}=-B_1/\kappa$. The two constants differ by $\Delta K=K_1^{\rm fr}-K_1^{\rm cl}=B_1^2/c'-B_2^2/(2c_{44})$.

The magnetostriction constant $\lambda_{100}$ is the extension along [100] when the magnetization points there, minus the extension along [100] averaged over all directions of the magnetization; $\lambda_{111}$ is defined in the same way for [111]. They are

$$\lambda_{100}=-\frac{2B_1}{3c'} ,$$

$$\lambda_{111}=-\frac{B_2}{3c_{44}} ,$$

so that

$$\Delta K=\frac94\left[(c_{11}-c_{12})\lambda_{100}^2-2c_{44}\lambda_{111}^2\right].$$

The example has $c_{11}=250$, $c_{12}=150$ and $c_{44}=120$ GPa, $B_1=9.0$ and $B_2=10.0$ MJ/m³, and the given value $K_1^{\rm fr}=-5000$ J/m³. Hence $\Delta K=810.0-416.7=393.3$ J/m³ and $K_1^{\rm cl}=-5393.3$ J/m³, with $\lambda_{100}=-60.0$ and $\lambda_{111}=-27.8$ ppm. A separate test case with negative $\Delta K$ has $B_1=-4$ and $B_2=8$ MJ/m³, with $c_{11}=230$, $c_{12}=130$ and $c_{44}=110$ GPa.

Q: Where would I meet the two constants in practice?

A: A slow torque measurement on a freely mounted single crystal gives the lattice time to deform at each angle. It yields $K_1^{\rm fr}$. A calculation that turns the magnetization on a fixed cubic lattice yields $K_1^{\rm cl}$. To compare the two, one adds $\Delta K$ to the calculated value. In the example, a faultless calculation on the fixed lattice would give $-5393$ J/m³ where the slow measurement gives $-5000$ J/m³, provided both refer to the same temperature and the shape effect treated below is removed; on a sphere the measurement would read $-5006$ J/m³.

Q: And a fast measurement? In ferromagnetic resonance the magnetization may move far too quickly for the lattice to follow. That must be the clamped constant.

A: This is the third experiment. Before the resonance is excited, the crystal has had time to relax around the static direction of the magnetization. The fast motion then takes place at that strain, which is not cubic. The lattice is frozen, but it is not clamped in the sense used so far.

Take the magnetization at rest along [111], the easy direction here because $K_1$ is negative. Tilt it by a small angle $\delta$ and write the rise in energy as $k\delta^2$. We need $k$ for each of the three conditions.

Let $n=(1,1,1)/\sqrt3$, and let $u$ be a unit vector perpendicular to it, so that $\sum_iu_i=0$. The tilted direction is $\alpha=n\cos\delta+u\sin\delta$. Expand $\sum_i\alpha_i^4$ to second order in $\delta$. The term linear in $u$ contains $\sum_in_i^3u_i$, which is proportional to $\sum_iu_i$ and vanishes. With $n_i^2=1/3$, what remains is

$$\sum_i\alpha_i^4\simeq\tfrac13\cos^4\delta+6\cdot\tfrac13\cos^2\delta\,\sin^2\delta\simeq\tfrac13(1-2\delta^2)+2\delta^2=\tfrac13+\tfrac43\delta^2 .$$

From $S=\tfrac12(1-\sum_i\alpha_i^4)$ we get

$$S\simeq\tfrac13-\tfrac23\delta^2 .$$

In the clamped and the free crystal the energy is a constant plus $K_1S$, each with its own constant. Therefore

$$k_{\rm cl}=-\tfrac23K_1^{\rm cl},\qquad k_{\rm fr}=-\tfrac23K_1^{\rm fr}.$$

Q: And the frozen crystal?

A: Its strain is the relaxed strain for [111]. The three normal strains are equal, so their coupling to the magnetization, $B_1e_{11}\sum_i\alpha_i^2$, does not change with $\delta$. The elastic energy does not change either, since the strain is fixed. The shears are each $-B_2/(3c_{44})$, and they multiply

$$\sum_{i<j}\alpha_i\alpha_j=\tfrac12\left[\Big(\sum_i\alpha_i\Big)^2-1\right].$$

Because $\sum_iu_i=0$, we have $\sum_i\alpha_i=\sqrt3\cos\delta$, and the sum equals $\tfrac12(3\cos^2\delta-1)=1-\tfrac32\sin^2\delta$. The shear coupling energy is thus

$$-\frac{B_2^2}{3c_{44}}\left(1-\tfrac32\sin^2\delta\right)\simeq-\frac{B_2^2}{3c_{44}}+\frac{B_2^2}{2c_{44}}\delta^2 .$$

Adding the clamped part gives

$$k_{\rm fz}=-\tfrac23K_1^{\rm cl}+\frac{B_2^2}{2c_{44}} .$$

The frozen shear acts as an added uniaxial anisotropy with its axis along [111]. It holds the magnetization in the direction around which the crystal relaxed.

Q: So the frozen crystal is stiffer than the clamped one. How does it compare with the free one?

A: Insert $K_1^{\rm cl}=K_1^{\rm fr}-\Delta K$:

$$k_{\rm fz}-k_{\rm fr}=\tfrac23\left(\frac{B_1^2}{c'}-\frac{B_2^2}{2c_{44}}\right)+\frac{B_2^2}{2c_{44}}=\frac{2B_1^2}{3c'}+\frac{B_2^2}{6c_{44}} .$$

Both terms are positive if either coupling is present in a stable crystal, apart from one that is zero because its coupling is absent. There is a general reason why this difference cannot be negative. The frozen and free crystals have the same energy at $\delta=0$. At any other angle the free crystal chooses the strain of lowest energy, and the frozen strain is merely one of the candidates. The frozen energy curve therefore lies on or above the free one and touches it at $\delta=0$.

Q: How large is the effect in the example?

A: The clamped stiffness is $k_{\rm cl}=\tfrac23(5393.3)=3595.6$ J/m³, and the free one is $k_{\rm fr}=\tfrac23(5000)=3333.3$ J/m³. The frozen one is

$$k_{\rm fz}=3595.6+416.7=4012.2\ {\rm J/m^3},$$

where the last digit reflects rounding of the two terms. These values were tested against second differences of the energy for tilts of 0.001 rad toward two perpendicular directions, and agreed within 0.1 J/m³.

A stiffness can be expressed as a magnetic field. A field $B$ along [111] contributes $-M_sB\cos\delta\simeq-M_sB+\tfrac12M_sB\delta^2$ to the energy density, with $M_s$ the saturation magnetization. It has the same effect as the anisotropy if $\tfrac12M_sB=k$, so the equivalent field is $2k/M_s$. For $M_s=500$ kA/m,

$$\frac{2k_{\rm fr}}{M_s}=\frac{2(3333.3)}{5.00\times10^5}\ {\rm T}=13.33\ {\rm mT}.$$

The clamped and frozen values are 14.38 and 16.05 mT. The frozen stiffness is 1.204 times the free one. If a resonance at frozen strain were read as a measurement of $K_1$ through $k=-\tfrac23K_1$, the magnitude found would exceed the stress-free one by about 20 %, and it would not equal the clamped one either. This figure applies to the [111] stiffness alone. Along [100], where $S\simeq\delta^2$, the frozen normal strains add $B_1(e_{22}-e_{11})=B_1^2/c'$, so $k_{\rm fz}=K_1^{\rm cl}+B_1^2/c'=-4583.3$ J/m³. If $K_1$ is read from the difference of the two directions, which is $\tfrac53K_1$ for a pure $K_1S$ energy, the result is $K_1^{\rm cl}+\tfrac35\Delta K=-5157$ J/m³, only about 3 % from the stress-free value. A sixth-order term $K_2\alpha_1^2\alpha_2^2\alpha_3^2$, left out here, would add $-\tfrac29K_2$ to all three [111] stiffnesses. For $K_2=-2500$ J/m³ that is 556 J/m³, comparable with the effect of frozen strain. It adds nothing along [100], so it moves the $K_1$ read from the difference of the two directions by $\tfrac2{15}K_2=-333$ J/m³, about twice the 157 J/m³ that frozen strain causes there.

Q: When may I treat the strain as frozen?

A: When the magnetization oscillates much faster than the specimen can change its shape. A uniform magnetization produces a uniform magnetoelastic stress, which exerts no net force on a volume element inside the crystal. The deformation has to start at the free surfaces and travel inward at the speed of sound. If the period is short compared with the time that sound needs to cross the specimen, the strain carried by these waves alternates in sign across it, and its average stays close to the frozen value. A uniform magnetization feels only this average, because the coupling is linear in strain. In the opposite limit the free result applies. Near an acoustic resonance of the specimen neither limit holds.

Q: Your formula treats the coupling as quadratic in $\alpha_i$. You kept fourth order in the anisotropy, so why not in the coupling?

A: For $\Delta K$, and with the ratios I assume, that is the largest of the omissions I have sized. A term linear in strain and of fourth order in $\alpha_i$ combines with $B_1$ or $B_2$ on relaxation, and part of the product is again of the form $S$. To estimate it, I add

$$rB_1\sum_ie_{ii}\left(\alpha_i^4-\tfrac67\alpha_i^2+\tfrac3{35}\right)+rB_2\sum_{i<j}\gamma_{ij}\alpha_i\alpha_j\left(\alpha_k^2-\tfrac17\right),$$

where $k$ is the axis other than $i$ and $j$. The brackets are arranged so that the new terms contain no second-order angular part, so $B_1$ and $B_2$ remain the coefficients of the second-order part. Their link to the magnetostriction constants does change: for $r=0.10$ the definitions above give $\lambda_{100}=-61.1$ and $\lambda_{111}=-28.2$ ppm, and the formula in $\lambda$ then returns 411.0 J/m³. The ratio $r$ is an assumption, not a measured value. Cubic symmetry allows three independent couplings of this order, to the volume, to the tetragonal strains and to the shears, and here all three are tied to one $r$. Taken one at a time with ratio $0.10$, and with $K_1$ read from [100] and [110], they shift $\Delta K$ by 10.0, 50.0 and 11.8 J/m³; with other signs they partly cancel.

With $r=0.10$, and $K_1$ read from the energies along [100] and [110], $\Delta K$ shifts by $+71.8$ J/m³. With $r=-0.10$ it shifts by $-71.9$ J/m³. The two are nearly opposite because the relaxed energy is quadratic in the coupling, so the shift is a term linear in $r$ plus a small one in $r^2$. Read in this way, a coupling of one tenth moves $\Delta K$ by about 18 % of its value. The relaxed energy now also contains terms beyond $S$, so the figure depends on the directions used: from [100] and [111] the shift is about $\pm17$ J/m³. The first of the added terms also contains a dependence of $K_1$ on volume. Through $t$ it supplies 9.8 of the 71.8 J/m³, a part that depends on the volume at which the crystal is clamped.

Q: Why does one tenth in the coupling give nearly two tenths in the result?

A: One cause is visible in the formula: $\Delta K$ is a difference of two larger numbers, 810 and 417 J/m³, and a modest change in either is a larger fraction of what is left. Temperature can act in the same way. Suppose that heating lowers $B_1$ by 10 % while $B_2$ and the elastic constants are held fixed. The first term becomes $0.81\times810=656.1$ J/m³, and

$$\Delta K=656.1-416.7=239.4\ {\rm J/m^3},$$

a fall of 39.1 %. The constants used must therefore all belong to the same temperature.

Q: What about the magnetic field of the sample itself? A sphere that deforms is no longer a sphere.

A: Its demagnetizing energy then depends on direction. Stretch the sphere by $\epsilon$ along one axis and shrink it by $\epsilon/2$ along the other two. The demagnetizing factor along the stretched axis, found by numerical integration, changes from $1/3$ with slope $-0.400$ in $\epsilon$. The demagnetizing energy density is $\tfrac12\mu_0M_s^2$ times this factor, so the deformation adds

$$\tfrac12\mu_0M_s^2(-0.400)=-0.0628\ {\rm MJ/m^3}$$

to $B_1$. It adds the same to $B_2$, because an undeformed sphere has no preferred axes. The shift of $\Delta K$ is $-6.1$ J/m³, which is small here. It belongs to the shape of the specimen, not to the material.

Nonlinear elasticity is smaller still. The largest strain component is 65.5 ppm. With an assumed third-order elastic constant of $10c_{11}$, the corresponding energy $10c_{11}e^3/6$ is 0.12 J/m³. A coupling quadratic in strain, with an assumed constant $10B_1$, gives $10B_1e^2=0.39$ J/m³. These are energies. The shifts of $\Delta K$, read from [100] and [110], are about four times larger: roughly 0.4 J/m³ for the elastic term and 1.4 J/m³ for a coupling $10B_1\sum_ie_{ii}^2\alpha_i^2$. The factors of ten are assumptions. With $100B_1$ the second shift would be about 14 J/m³, more than the shape effect.

Q: Are these parameters like those of a real material, and would a device behave in this way?

A: They lie roughly in the regime of the soft cubic 3d ferromagnetic metals at room temperature: elastic constants of one to a few hundred GPa, magnetoelastic constants of some MJ/m³, and a $K_1$ of some kJ/m³ in magnitude. They do not represent a particular metal. Metals of this class with a $K_1$ ten times larger also exist, and there the same $\Delta K$ would be a correction below one per cent. In a device whose magnetic layer is a thin film on a thick substrate, the six strains are not all free. Consider a (001) film whose in-plane strains are held equal by a rigid substrate, with no in-plane shear, and whose magnetization turns in the film plane, so that $\alpha_3=0$. The coupling to the in-plane strains is then constant. The strains that remain free, $e_{33}$, $\gamma_{13}$ and $\gamma_{23}$, couple to $\alpha_3^2$, $\alpha_1\alpha_3$ and $\alpha_2\alpha_3$, which are all zero. Nothing relaxes as the magnetization turns, and the in-plane fourfold anisotropy is governed by $K_1^{\rm cl}$. For the example this means $-5393$ J/m³ in place of $-5000$ J/m³, a change of 7.9 % relative to the stress-free value. This holds for the lowest-order coupling. A real film usually carries a misfit or thermal strain $\eta=e_{11}=e_{22}$. Since $\alpha_1^4+\alpha_2^4=1-2S$ in the plane, the fourth-order coupling introduced above shifts the in-plane constant by $-2rB_1\eta$. For $r=0.10$ and $\eta=10^{-3}$ this is $-1800$ J/m³, more than four times $\Delta K$. Surface anisotropy and defects may also alter the constant by more than $\Delta K$, and the model says nothing about them.

Q: Then how many digits of your 393.3 J/m³ should I believe?

A: All of them as a property of the model with the stated constants; they are listed in the numerical output. For a real crystal with similar constants, I would trust the order of magnitude, but not the first digit. A fourth-order coupling of one tenth moves the result by up to about 70 J/m³, depending on the directions from which $K_1$ is read, and an error of 10 % in $B_1$ alone moves it by more than 150 J/m³. The sign is safer than the size in this example, since none of the changes considered here reverses it. It would be unsafe in a crystal where $c'\lambda_{100}^2$ and $2c_{44}\lambda_{111}^2$ are nearly equal.

## Computed values

```
c11, c12, c44 = 250, 150, 120 GPa
B1, B2 = 9.0, 10.0 MJ/m3
saturation magnetization Ms = 500 kA/m
stress-free K1 (input) = -5000.0 J/m3
normal-strain part B1^2/(c11-c12) = 810.0 J/m3
shear part -B2^2/(2 c44) = -416.7 J/m3
K1 free minus clamped, formula = 393.3 J/m3 = 3933 erg/cm3
same, direct strain minimization = 393.3 J/m3
same, from magnetostriction = 393.3 J/m3
clamped K1 = -5393.3 J/m3 = -53933 erg/cm3
difference / |stress-free K1| = 7.9 %
lambda100 = -60.0 ppm
lambda111 = -27.8 ppm
M along [100]: e_xx = -65.5 ppm, e_yy = e_zz = 24.5 ppm
M along [111]: e_ii = -5.5 ppm, each shear = -27.8 ppm
volume strain, every direction = -16.4 ppm
relaxation energy, M along [100] = -294.5 J/m3
relaxation energy, M along [110] = -196.2 J/m3
relaxation energy, M along [111] = -163.4 J/m3
[111] stiffness k, clamped = 3595.6 J/m3; field 2k/Ms = 14.38 mT
[111] stiffness k, free = 3333.3 J/m3; field 2k/Ms = 13.33 mT
[111] stiffness k, frozen = 4012.2 J/m3; field 2k/Ms = 16.05 mT
frozen minus free stiffness = 678.9 J/m3
frozen / free stiffness = 1.204
test case with negative difference: -130.9 J/m3
Neglected effects (shifts of the K1 difference unless stated):
fourth-order coupling, ratio +0.10: +71.8 J/m3
fourth-order coupling, ratio -0.10: -71.9 J/m3
slope of sphere demagnetizing factor with strain = -0.400
shape contribution to B1 and B2 = -0.0628 MJ/m3
shape effect of a sphere: -6.1 J/m3
largest strain component = 65.5 ppm
third-order elastic energy (constant 10 c11) = 0.12 J/m3
coupling quadratic in strain (constant 10 B1) = 0.39 J/m3
K1 difference if B1 alone falls by 10 % = 239.4 J/m3
relative change for that fall = -39.1 %
```
